# Wafer loading in a stirred reactor: finding the zero-load growth rate

## Question

A deposition reactor is fed with precursor at a fixed rate. Its pressure and temperature are held constant, and its gas is well stirred. The film grows at 100 nm/min on one wafer, and at 80 nm/min on each of three identical wafers loaded together.

The zero-load rate $R_0$ is the growth rate on a test piece too small to deplete the gas, with the chamber walls unchanged. Assume that the surface reaction is first order in precursor concentration, that each precursor molecule supplies one film atom, and that an added wafer covers no surface that was already consuming precursor.

**(a)** Derive the growth rate $R(N)$ for $N$ wafers, allowing for a first-order loss to the walls.

**(b)** Find $R_0$. Compare it with a straight-line extrapolation of $R$ itself, and predict the rate for two wafers.

**(c)** What does the slope of the loading law measure? What happens at very small and very large load?

**(d)** Each measured rate has an independent standard error of 1 nm/min. Find the error of $R_0$. Could a two-wafer run of the same quality test the law?

**(e)** The film is polysilicon grown from silane on both faces of 200 mm wafers, at 950 K and 2 Torr, with a total inlet flow of 500 sccm. These are rough values. Find the silane feed and, for inert walls, the surface rate constant and the reaction probability per collision.

**(f)** The chamber measures 30 × 30 × 12 cm and the wafers are 3 cm apart. For the diffusivity of silane in the hydrogen carrier gas take 1618 cm²/s, a rough estimate whose last digits are kept only for the arithmetic. Is the gas well stirred?

**(g)** Refit the two rates for each of these changes, taken singly: a reaction of order one half; extra gas from SiH₄ → Si + 2H₂; no back-mixing; a three-wafer run 1 K too cold, with an activation energy of roughly 1.6 eV; and cracking of silane in the gas.

**(h)** How does the example compare with real polysilicon deposition?

## Model answers

### (a) The loading law

Let $F$ be the precursor feed in molecules per second, $c$ its concentration in the reactor, and $Q$ the volume of gas leaving per second. Because the gas is stirred, the outgoing gas also has concentration $c$. Let $A$ be the growing area of one wafer, $k$ the surface rate constant, and $Wc$ the loss to the walls. In the steady state the feed equals the sum of the losses:

$$F=Qc+Wc+NAkc .$$

Solving for the concentration gives

$$c=\frac{F}{Q+W+NAk}.$$

The surface takes up $kc$ molecules per unit area and time. If the film contains $n$ atoms per unit volume, it thickens at the rate $R=kc/n$. Hence

$$R(N)=\frac{kF}{n(Q+W+NAk)} .$$

Taking the reciprocal separates the load from the constant terms:

$$\frac1{R(N)}=\frac{n(Q+W)}{kF}+\frac{nA}{F}N\equiv a+bN .$$

The reciprocal rate is therefore linear in the load. A vanishing test piece corresponds to $N\to0$, so $R_0=1/a$. Wall loss changes $a$ but leaves the form of the law intact.

Suppose instead that each wafer covers a patch that was consuming $wc$. The denominator becomes $Q+W+N(Ak-w)$. The law is still linear and the extrapolation still holds, but the slope falls to $n(Ak-w)/(kF)$.

### (b) The extrapolation

The two measurements give

$$a+b=\frac1{100}=0.01000,\qquad a+3b=\frac1{80}=0.01250\ \text{min/nm}.$$

Subtracting the first from the second gives $2b=0.00250$, so $b=0.00125$ min/nm per wafer. Then $a=0.01000-0.00125=0.00875$ min/nm, and

$$R_0=\frac1{0.00875}=114.3\ \text{nm/min}.$$

A straight line through $R$ has a slope of $-10$ nm/min per wafer and gives 110 nm/min at zero load. It is too low because $R=1/(a+bN)$ is convex: the curve is steeper between zero and one wafer than between one and three.

For two wafers,

$$R(2)=\frac1{0.00875+2(0.00125)}=88.9\ \text{nm/min},$$

whereas the straight line gives 90.0 nm/min.

The time-dependent balance $V\,dc/dt=F-(Q+W+NAk)c$, with $V$ the chamber volume, was also integrated numerically from an empty reactor. With the constants of part (e), a tiny test piece reached 114.29 nm/min. In a second case the wall loss was $W=0.3Q$ and $k$ was 2.7 times larger. The simulated rates were then 183.05 and 125.58 nm/min for one and three wafers. Their reciprocal extrapolation gave 237.36 nm/min, the same as the simulated test piece.

### (c) The meaning of the slope

The slope $b=nA/F$ contains neither $k$ nor $W$. It compares the atoms needed for a film on one wafer with the feed. The wafers take up $NAnR$ atoms per second, so the fraction of the feed deposited on them is

$$U=\frac{NAnR}{F}=NbR .$$

This is 12.5 % for one wafer and $3(0.00125)(80)=30.0$ % for three. Multiplying $1/R=a+bN$ by $R$ gives $1=aR+U$, and therefore

$$R=R_0(1-U).$$

The growth rate falls by the fraction of the feed that the wafers consume.

At small load, $bN\ll a$, each wafer grows at nearly $R_0$ and the total deposition is proportional to $N$. At large load, $bN\gg a$, the rate tends to $1/(bN)$. The sum of the rates over all wafers then approaches $1/b=800$ nm/min, and the feed limits the growth. Even $R_0$ is no property of the surface alone, since $a$ contains $F$, $Q$ and $W$.

### (d) Measurement error

Write $R_1=R(1)$ and $R_3=R(3)$. Since $b=(1/R_3-1/R_1)/2$ and $a=1/R_1-b$,

$$\frac1{R_0}=\frac{3}{2R_1}-\frac1{2R_3}.$$

Differentiating both sides gives

$$-\frac{dR_0}{R_0^2}=-\frac{3\,dR_1}{2R_1^2}+\frac{dR_3}{2R_3^2},$$

and multiplying by $-R_0^2$,

$$dR_0=\frac32\left(\frac{R_0}{R_1}\right)^2dR_1-\frac12\left(\frac{R_0}{R_3}\right)^2dR_3
=1.959\,dR_1-1.020\,dR_3 .$$

Independent errors add in squares, so the standard error of $R_0$ is $\sqrt{1.959^2+1.020^2}=2.2$ nm/min. The result is $114\pm2$ nm/min.

For the slope, $db=(dR_1/R_1^2-dR_3/R_3^2)/2$. Its standard error is $9.3\times10^{-5}$ min/nm, or 7 % of $b$.

Two runs determine two constants and leave nothing over to test the law. A two-wafer run could do so, but the reciprocal law and the straight line differ there by only 1.1 nm/min. The predicted $R(2)$ has an error of its own:

$$dR(2)=\frac{R(2)^2}{2}\left(\frac{dR_1}{R_1^2}+\frac{dR_3}{R_3^2}\right)=0.40\,dR_1+0.62\,dR_3,$$

which amounts to 0.7 nm/min. Combined with the 1 nm/min error of the new run, this is 1.2 nm/min, so one such run could not decide. Repeated or more precise runs are needed.

### (e) Feed and surface reaction

Both faces together have $A=2\pi(10\ \text{cm})^2=628.3$ cm². Crystalline silicon has $n=4.994\times10^{22}$ atoms/cm³, which is used here for the polycrystalline film. With $1/b=800$ nm/min $=8.00\times10^{-5}$ cm/min,

$$F=\frac{nA}{b}=(4.994\times10^{22})(628.3)(8.00\times10^{-5})
=2.51\times10^{21}\ \text{molecules/min}.$$

One sccm is $2.687\times10^{19}$ molecules/min, so the feed is 93.4 sccm. The slope error makes this $93\pm7$ sccm.

The sccm refers to gas at 273.15 K and 760 Torr. Converting the total flow to reactor conditions with the ideal-gas law gives

$$Q=500\times\frac{760}{2}\times\frac{950}{273.15}\ \text{cm}^3/\text{min}=11.01\ \text{L/s}.$$

The extra gas made by the reaction is neglected here and treated in part (g). For inert walls $a=nQ/(kF)$, so $k=nR_0Q/F$. Since $n/F=b/A$ and $bR_0=0.00125/0.00875=1/7$,

$$k=\frac{bR_0Q}{A}=\frac{11010\ \text{cm}^3/\text{s}}{7(628.3\ \text{cm}^2)}=2.50\ \text{cm/s}.$$

In a gas of mean speed $\bar v$, the number of molecules striking unit area per second is $c\bar v/4$. The reaction probability is the reacting flux $kc$ divided by this. With $\bar v=791$ m/s for silane,

$$\frac{4k}{\bar v}=\frac{4(0.0250)}{791}=1.3\times10^{-4}.$$

These last two numbers depend on the walls being inert, whereas $R_0$ does not.

### (f) Is the gas well stirred?

The slowest concentration pattern across a closed width $L$ is $\cos(\pi x/L)$, which has zero slope at both ends. Inserted in the diffusion equation, it decays at the rate $D(\pi/L)^2$. The mixing time is therefore

$$\frac{(L/\pi)^2}{D}=\frac{(30/\pi)^2}{1618}=0.056\ \text{s}.$$

The gas stays for $V/Q=10.8/11.01=0.98$ s. Diffusion alone thus mixes the open part of the chamber well before the gas leaves.

The gap between two wafers needs its own estimate. Let the gap be $h$, the wafer radius $\rho$, and the concentration uniform across the gap. This uniformity is justified because $kh/D=0.005$. Two faces consume silane, so

$$Dh\,\frac1r\frac{d}{dr}\left(r\frac{dc}{dr}\right)=2kc .$$

The solution that is finite at the centre is $c\propto I_0(\phi r/\rho)$, where $I_0$ is the modified Bessel function and

$$\phi^2=\frac{2k\rho^2}{Dh}=\frac{2(2.50)(10)^2}{1618(3)}=0.103 .$$

Since $I_0(0)=1$, the centre has $1/I_0(\phi)$ of the edge concentration. The series $I_0(\phi)\approx1+\phi^2/4+\phi^4/64$ gives 1.026, a depletion of 2.5 %. The equation is linear in $c$, so the average uptake remains proportional to the edge concentration. Averaging $I_0(\phi r/\rho)/I_0(\phi)$ over the face shows that the uptake is lowered by about $\phi^2/8=1.3$ %. A single wafer has no facing neighbour and is depleted less, so the effective $k$ is lower in the three-wafer run, by about 1 % or less. This disturbs the loading law less than the 2 % drop of $k$ in the cold run of part (g).

### (g) Departures from the model

**Order one half.** With unchanged outflow and no other silane loss, the concentration is still proportional to $1-U$. Write $U=gNR$, with $g$ to be fitted again. Then $R=R_0\sqrt{1-U}$, or $R^2=R_0^2(1-gNR)$. The data give

$$10000=R_0^2(1-100g),\qquad 6400=R_0^2(1-240g).$$

Eliminating $R_0^2$ gives $10000(1-240g)=6400(1-100g)$, so $3600=1.76\times10^6g$ and $g=0.002045$ min/nm. Hence $R_0=\sqrt{10000/0.7955}=112.1$ nm/min.

**Extra gas.** Each silane molecule consumed is replaced by two hydrogen molecules, a net gain of one. At constant pressure the outflow grows by the factor $1+sNR$, where $s=nA/F_t$ and $F_t$ is the total inlet flow. From part (e), $s=b(93.4/500)=2.335\times10^{-4}$ min/nm. The concentration is diluted by this factor:

$$R(1+sNR)=R_0(1-gNR).$$

With $H=R_0g$, the two runs give $R_0-100H=102.34$ and $R_0-240H=84.48$ nm/min. Subtraction gives $H=0.1275$, and so $R_0=115.1$ nm/min.

**No back-mixing.** Let the wafer area be spread evenly along a stream that does not mix lengthwise, and let $R$ be the average rate. With $x=kA/Q$, the concentration falls exponentially and its average gives

$$R=R_0\,\frac{1-e^{-Nx}}{Nx}.$$

Put $q=e^{-x}$. Since $1-q^3=(1-q)(1+q+q^2)$, the ratio of the rates is $R_3/R_1=(1+q+q^2)/3=0.8$. Thus $q^2+q-1.4=0$, with positive root $q=0.7845$ and $x=0.2427$. Then $R_0=100(0.2427)/(0.2155)=112.6$ nm/min. A numerical chain of 400 stirred cells also gives 112.6 nm/min.

**Cold three-wafer run.** Cooling by 1 K multiplies $k$ by $f=\exp[-(E/k_B)(1/949-1/950)]=0.9796$, where $E$ is the activation energy and $k_B$ is Boltzmann's constant. The small change of $Q$ is ignored. In the loading law $a$ is proportional to $1/k$ and $b$ is independent of $k$, so

$$a+b=0.0100,\qquad \frac af+3b=0.0125 .$$

Three times the first equation minus the second gives $a(3-1/f)=0.0175$, hence $a=0.008842$ min/nm and $R_0=113.1$ nm/min. The cold run had exaggerated the loading.

**Gas cracking.** As a trial, let cracking remove silane at $0.10Qc$, and let its products settle evenly on the wafers and the 3240 cm² of chamber wall, which is $5.157A$. Adding direct reaction and products gives

$$R\propto\frac{x+0.10/(5.157+N)}{1.10+Nx}.$$

Setting $R_1/R_3=1.25$ and clearing fractions gives $1.75x^2-0.2416x+0.00101=0$. The root $x=0.134$ continues the original solution $x=1/7$ and gives $R_0=114.5$ nm/min. The other root, $x=0.004$, describes growth mainly from cracking products and gives about 116 nm/min. It would need about 630 sccm of silane, more than the total inlet flow, and is therefore discarded. The strength 0.10 is a chosen value, not a calculated cracking rate.

Each change alone moves $R_0$ by at most 2.2 nm/min, about the measurement error. The inferred feed is much less robust. Since $F=nA/g$, it becomes 57 sccm for order one half, 105 sccm with extra gas, and 54 sccm without back-mixing, for which $g=(1-q)/R_1$. With inert walls, an independent flow reading can therefore expose order one half or missing back-mixing, though it hardly separates these two from each other. If the chamber walls are coated like the wafers, the same two fits give 84 and 80 sccm. These lie much nearer to 93 sccm, and the flow reading is then a less clear test.

### (h) The real case

Silane at reduced pressure is a usual source of polysilicon, but production furnaces commonly hold many more wafers, run somewhat cooler, and grow at roughly 10 nm/min. The rate of 100 nm/min and the load of three wafers are therefore far from typical.

The assumption that fails most plainly is that of inert walls, because hot walls are coated too. If they react like the wafers, $W=5.157Ak$. Then $k=nR_0(Q+W)/F$ becomes

$$k=\frac{2.50\ \text{cm/s}}{1-5.157/7}=9.5\ \text{cm/s},$$

nearly four times the inert-wall value. The denominator is a small difference, so the errors of the two measured rates are strongly amplified: one standard error spans roughly 7 to 14 cm/s. For 9.5 cm/s the depletion at the wafer centre rises to about 9 %. Within the first-order stirred model $R_0$ stays at 114.3 nm/min, because the wall loss was already contained in $a$. The stronger depletion between facing wafers is a separate correction: relative to the gas at the wafer edges, it lowers the average uptake in the three-wafer run by about 3 %. If a single wafer escaped it and the gas outside the gaps were uniform, the refitted $R_0$ would be about 112.5 nm/min. Coated walls also deplete the gas near them, however, so the net shift depends on how the gas enters the chamber, and this estimate does not settle even its sign. A long furnace tube may also lack back-mixing, and the surface reaction may be of lower order; part (g) gives the size of each effect for these two rates when the walls are inert.

## Table of computed values

```
Measured rate, one wafer: 100.0 nm/min
Measured rate, three wafers: 80.0 nm/min
Slope b: 0.00125 min/nm per wafer
Intercept a: 0.00875 min/nm
Zero-load rate R0: 114.29 nm/min
Simulated rate on tiny coupon: 114.29 nm/min
Straight line in R, zero load: 110.00 nm/min
Predicted rate, two wafers: 88.89 nm/min
Straight line in R, two wafers: 90.00 nm/min
Feed fraction deposited, one wafer: 12.5 %
Feed fraction deposited, three wafers: 30.0 %
Sensitivity dR0/dR(1): 1.959 (no unit)
Sensitivity dR0/dR(3): -1.020 (no unit)
R0 error for independent 1 nm/min errors: 2.21 nm/min
Wall-loss test, R(1) and R(3): 183.05, 125.58 nm/min
Wall-loss test, extrapolated: 237.36 nm/min
Wall-loss test, coupon: 237.36 nm/min
Temperature: 950 K
Pressure: 2.0 Torr
Total inlet flow: 500 sccm
Wafer diameter: 200 mm
Growing area per wafer, both faces: 628.3 cm2
Silicon atom density: 4.994e+22 cm^-3
Silane feed from slope: 93.4 sccm
Silane pressure at zero load: 0.374 Torr
Volume outflow Q: 11.01 L/s
Surface rate constant k: 2.50 cm/s
Mean thermal speed of silane: 791 m/s
Reaction probability per collision: 1.27e-04
R0 if order is one half: 112.12 nm/min
R0 with extra product gas: 115.09 nm/min
R0 without back-mixing, 400 cells: 112.63 nm/min
Shift from 200 to 400 cells: -0.0076 nm/min
R0 from plug-flow formula: 112.62 nm/min
Activation energy (rough): 1.6 eV
R0 if three-wafer run was 1 K colder: 113.10 nm/min
Trial gas cracking loss relative to Q: 0.10 (no unit)
R0 with trial gas cracking: 114.51 nm/min
Largest shift of R0 among these: 2.16 nm/min
Chamber: 30 x 30 x 12 cm
Silane diffusivity at 300 K, 1 atm: 0.6 cm2/s
Silane diffusivity in reactor: 1618 cm2/s
Residence time: 0.981 s
Diffusive mixing time: 0.056 s
Gap between wafers: 3.0 cm
Centre depletion relative to edge: 2.53 %
```
